# An edge dislocation near a free surface needs more than an image: a numerical check

```python
"""
Result under test: for an edge dislocation with Burgers vector b parallel to a
free surface, an opposite image dislocation cancels the surface shear traction
but DOUBLES the normal traction. An added regular elastic field removes it.
That field exerts no force on the dislocation but lowers its energy by C/2.

Solid: y < 0, surface y = 0, dislocation line along z at (0, -h), b along +x.
G shear modulus, nu Poisson ratio, D = G b / (2 pi (1-nu)),
C = G b^2 / (4 pi (1-nu)), r0 core radius, h depth = film thickness.
Stress functions return (sxx, syy, sxy) in units of D / length.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough inputs: strained silicon film on relaxed SiGe
G, nu, b = 68.0, 0.22, 0.38          # GPa, 1, nm
misfit, h = 0.01, 10.0               # 1, nm
r0 = b / 4                           # nm
D = G * b / (2 * np.pi * (1 - nu))   # GPa nm = N/m
C = D * b / 2                        # GPa nm^2 = nN
M = 2 * G * (1 + nu) / (1 - nu)      # biaxial modulus, GPa
to_eV_per_nm = 1e-18 / const.e       # GPa nm^2 -> eV/nm


def bulk(x, Y):
    r4 = (x**2 + Y**2)**2
    return np.array([-Y * (3 * x**2 + Y**2), Y * (x**2 - Y**2),
                     x * (x**2 - Y**2)]) / r4


def pair(x, y, d):
    return bulk(x, y + d) - bulk(x, y - d)


def added(x, y, d):
    z = x + 1j * (y - d)
    P = -2 * d * np.real(z**-2)
    slope = -2 * z**-3
    Px = -2 * d * np.real(slope)
    Py = 2 * d * np.imag(slope)
    return np.array([P + y * Py, P - y * Py, -y * Px])


def full(x, y, d):
    return pair(x, y, d) + added(x, y, d)


# --- Bulk stresses derived from the displacement field ---
X, Y = sp.symbols("X Y", real=True)
rr = X**2 + Y**2
ux = b / (2 * sp.pi) * (sp.atan(Y / X) + X * Y / (2 * (1 - nu) * rr))
uy = -b / (2 * sp.pi) * ((1 - 2 * nu) / (4 * (1 - nu)) * sp.log(rr)
                         + (X**2 - Y**2) / (4 * (1 - nu) * rr))
lam = 2 * G * nu / (1 - 2 * nu)
dil = sp.diff(ux, X) + sp.diff(uy, Y)
s_xx = lam * dil + 2 * G * sp.diff(ux, X)
s_yy = lam * dil + 2 * G * sp.diff(uy, Y)
s_xy = G * (sp.diff(ux, Y) + sp.diff(uy, X))
stress_from_u = sp.lambdify((X, Y), [s_xx, s_yy, s_xy], "numpy")
divergence = sp.lambdify((X, Y), [sp.diff(s_xx, X) + sp.diff(s_xy, Y),
                                  sp.diff(s_xy, X) + sp.diff(s_yy, Y)], "numpy")
px = np.array([0.7, -1.3, 2.1, -0.4])
py = np.array([0.5, 0.9, -1.7, -0.8])
assert np.allclose(stress_from_u(px, py), D * bulk(px, py), rtol=1e-9, atol=1e-9)
assert np.max(np.abs(divergence(px, py))) < 1e-8

# Burgers circuit and resultant force on a circle around the line
t = (np.arange(400) + 0.5) * 2 * np.pi / 400
ct, st, dt = np.cos(t), np.sin(t), 2 * np.pi / 400
grad = sp.lambdify((X, Y), [sp.diff(ux, X), sp.diff(ux, Y),
                            sp.diff(uy, X), sp.diff(uy, Y)], "numpy")
g = grad(ct, st)
assert abs(np.sum(-g[0] * st + g[1] * ct) * dt - b) < 1e-9
assert abs(np.sum(-g[2] * st + g[3] * ct) * dt) < 1e-9
sc = bulk(ct, st)
assert abs(np.sum(sc[0] * ct + sc[2] * st) * dt) < 1e-9
assert abs(np.sum(sc[2] * ct + sc[1] * st) * dt) < 1e-9

# --- Surface tractions (depth 1) ---
xs = np.linspace(-5, 5, 41)
residual = 2 * (xs**2 - 1) / (xs**2 + 1)**2
ps, fs = pair(xs, 0.0, 1.0), full(xs, 0.0, 1.0)
assert np.allclose(ps[2], 0, atol=1e-12) and np.allclose(ps[1], residual)
assert np.max(np.abs(ps[1])) > 1
assert np.allclose(fs[1:], 0, atol=1e-12)
assert np.allclose(fs[0], -8 * xs**2 / (xs**2 + 1)**2)
same = bulk(xs, 1.0) + bulk(xs, -1.0)
assert np.allclose(same[1], 0, atol=1e-12)
assert np.allclose(same[2], 2 * bulk(xs, 1.0)[2])


def bulk_normal_b(x, Yv):
    """Field of b along +y: the same dislocation turned by 90 degrees."""
    q = bulk(Yv, -x)
    return np.array([q[1], q[0], -q[2]])


perp = bulk_normal_b(xs, 1.0) - bulk_normal_b(xs, -1.0)
assert np.allclose(perp[1], 0, atol=1e-12)
assert np.allclose(perp[2], 2 * bulk_normal_b(xs, 1.0)[2])
assert np.max(np.abs(perp[2])) > 0.5
# Screw: traction is proportional to the y-derivative of the polar angle
eps = 1e-5
xp = np.linspace(0.3, 4, 12)


def screw_traction(Yv):
    return (np.arctan2(Yv + eps, xp) - np.arctan2(Yv - eps, xp)) / (2 * eps)


assert np.max(np.abs(screw_traction(1.0) - screw_traction(-1.0))) < 1e-8

# --- Added field against superposed point loads on the surface ---
for x0, y0 in [(0.7, -0.4), (-1.2, -1.5), (0.0, -1.0)]:
    depth = -y0

    def load_kernel(s, comp):
        load = -2 * (s**2 - 1) / (s**2 + 1)**2
        dx = x0 - s
        shape = (depth * dx**2, depth**3, -depth**2 * dx)[comp]
        return load * 2 / np.pi * shape / (dx**2 + depth**2)**2

    direct = [quad(load_kernel, -np.inf, np.inf, args=(k,), limit=300)[0]
              for k in range(3)]
    assert np.allclose(direct, added(x0, y0, 1.0), atol=1e-6)


# --- Strain energy by area quadrature, in units of C ---
def strain_energy(field, d, core, n=80):
    def density(x, y):
        a, c, s = field(x, y, d)
        return (a**2 + c**2 + 2 * s**2 - nu * (a + c)**2) / (4 * np.pi * (1 - nu))

    node, weight = np.polynomial.legendre.leggauss(n)
    # full circles between the core and the surface
    L = np.log(d / core)
    r = core * np.exp(L * (node + 1) / 2)[:, None]
    th = (np.arange(4 * n) * 2 * np.pi / (4 * n))[None, :]
    f = density(r * np.cos(th), -d + r * np.sin(th)) * r**2
    inner = np.sum(weight[:, None] * f) * L / 2 * 2 * np.pi / (4 * n)
    # arcs cut off by the surface, radius = d / sin(a)
    a = (np.pi / 4 * (node + 1))[:, None]
    half = np.pi / 2 + a
    th = 3 * np.pi / 2 + half * node[None, :]
    r = d / np.sin(a)
    f = density(r * np.cos(th), -d + r * np.sin(th))
    f = f * d**2 * np.cos(a) / np.sin(a)**3 * half
    outer = np.sum(weight[:, None] * weight[None, :] * f) * np.pi / 4
    return inner + outer


k_true = 1 / (4 * (1 - nu))
k_pair = k_true + 0.5
E_test = strain_energy(full, 1.0, 0.01)
# finite core radius leaves an error of order (r0/h)^2 = 1e-4
assert abs(E_test - np.log(200) - k_true) < 1e-3
assert abs(strain_energy(pair, 1.0, 0.01) - E_test - 0.5) < 1e-3
# the added field alone stores C/2 (regular, so a tiny core hole is harmless)
E_added = strain_energy(added, 1.0, 0.001)
assert abs(E_added - 0.5) < 1e-3

# Force from the change of energy with depth against the stress at the core
force_energy = (strain_energy(full, 1.01, 0.01)
                - strain_energy(full, 0.99, 0.01)) / 0.02
core_image = -bulk(0.0, -2.0)[0]
core_added = added(0.0, -1.0, 1.0)[0]
assert abs(core_added) < 1e-12
assert abs(force_energy + 2 * (core_image + core_added)) < 2e-3
# Work of the added stress on the cut above the line, in units of C
cut_added = -quad(lambda y: added(0.0, y, 1.0)[0], -1, 0)[0]
assert abs(cut_added + 0.5) < 1e-8


def cut_work(core):
    """Work of the full stress on the cut from the core edge to the surface."""
    return -quad(lambda y: full(0.0, y, 1.0)[0], -1 + core, 0, limit=200)[0]


# The image stress at the core gives the cut work a first-order term -r0/(2h)
assert abs(cut_work(0.01) - (np.log(2 / 0.01) - 0.5 - 0.01 / 2)) < 1e-5
# For a very small core that term is negligible and the limit is reached
assert abs(cut_work(1e-4) - (np.log(2 / 1e-4) - 0.5)) < 1e-3


# --- Misfit energy released, from the integrated dislocation stress ---
def line_trace(y):
    return quad(lambda x: full(x, y, 1.0)[0] + full(x, y, 1.0)[1],
                -np.inf, np.inf, limit=300)[0]


film_trace = [line_trace(y) for y in (-0.8, -0.5, -0.2)]
assert np.allclose(film_trace, -4 * np.pi, atol=1e-5)
assert abs(line_trace(-1.7)) < 1e-5
release_per_h = -misfit * (1 + nu) * D * np.mean(film_trace)
assert abs(release_per_h / (M * misfit * b) - 1) < 1e-5


def critical_thickness(k, K=G / (1 - nu), modulus=M, strain=misfit,
                       core=r0, relief=1.0):
    def balance(t_film):
        return (K * b / (4 * np.pi) * (np.log(2 * t_film / core) + k)
                - modulus * strain * relief * t_film)
    return brentq(balance, b, 200.0)


hc_true, hc_pair = critical_thickness(k_true), critical_thickness(k_pair)
for hc, field in [(hc_true, full), (hc_pair, pair)]:
    stored = C * strain_energy(field, hc, r0)
    assert abs(stored / (release_per_h * hc) - 1) < 1e-3
assert hc_pair > hc_true


# --- Neglected effects: cubic anisotropy of silicon (rough constants) ---
def cubic(c11, c12, c44):
    I = np.eye(3)
    T = c12 * np.einsum("ij,kl->ijkl", I, I)
    T = T + c44 * (np.einsum("ik,jl->ijkl", I, I) + np.einsum("il,jk->ijkl", I, I))
    for i in range(3):
        T[i, i, i, i] += c11 - c12 - 2 * c44
    return T


def edge_factor(T, axes):
    """Line-energy factor K: energy = K b^2 ln(R/r0) / (4 pi), b along axes[0]."""
    T = np.einsum("ai,bj,ck,dl,ijkl->abcd", axes, axes, axes, axes, T,
                  optimize=True)
    total = np.zeros((3, 3))
    for ang in np.arange(180) * np.pi / 180:
        m = np.array([np.cos(ang), np.sin(ang), 0])
        n = np.array([-np.sin(ang), np.cos(ang), 0])
        Q = np.einsum("i,ijkl,l->jk", m, T, m)
        R = np.einsum("i,ijkl,l->jk", m, T, n)
        S = np.einsum("i,ijkl,l->jk", n, T, n)
        total += Q - R @ np.linalg.inv(S) @ R.T
    return total[0, 0] / 180


axes = np.array([[1, 1, 0], [0, 0, np.sqrt(2)], [1, -1, 0]]) / np.sqrt(2)
assert abs(edge_factor(cubic(lam + 2 * G, lam, G), axes) * (1 - nu) / G - 1) < 1e-8
c11, c12, c44 = 166.0, 64.0, 80.0
K_cubic = edge_factor(cubic(c11, c12, c44), axes)
M_cubic = c11 + c12 - 2 * c12**2 / c11
hc_cubic = critical_thickness(k_true, K=K_cubic, modulus=M_cubic)
hc_small, hc_large = [critical_thickness(k_true, core=r0 * f) for f in (2, 0.5)]
hc_log = critical_thickness(0.0)
hc_60 = critical_thickness(0.0, K=G * (1 - nu / 4) / (1 - nu), relief=0.5)
d_alpha, d_temp = 1e-6, 600.0
hc_hot = critical_thickness(k_true, strain=misfit + d_alpha * d_temp)
pressure = 10 * const.torr * 1e-9    # GPa

# --- Output ---
print(f"Shear modulus G = {G:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"Burgers vector b = {b:.2f} nm; core radius r0 = {r0:.3f} nm")
print(f"Film thickness h = {h:.0f} nm; tensile misfit = {100*misfit:.1f} %")
print(f"D = {D:.3f} N/m")
print(f"C = {C*to_eV_per_nm:.3f} eV/nm")
print(f"Biaxial modulus M = {M:.1f} GPa; misfit stress = {M*misfit:.3f} GPa")
print("Surface stresses in GPa at x/h = 0, 0.5, 1, sqrt(3):")
xq = h * np.array([0, 0.5, 1, np.sqrt(3)])


def row(label, values):
    print(f"  {label:<30}" + " ".join(f"{v + 0.0:8.3f}" for v in np.round(values, 9)))


real, image = D * bulk(xq, h), -D * bulk(xq, -h)
extra, total_s = D * added(xq, 0.0, h), D * full(xq, 0.0, h)
row("normal, dislocation", real[1])
row("normal, opposite image", image[1])
row("normal, image pair", real[1] + image[1])
row("normal, added field", extra[1])
row("normal, full solution", total_s[1])
row("shear, dislocation", real[2])
row("shear, opposite image", image[2])
row("in-plane sxx, image pair", real[0] + image[0])
row("in-plane sxx, full solution", total_s[0])
band = D * quad(lambda x: pair(x, 0.0, h)[1], -h, h)[0]
print(f"Residual normal force on |x|<h, image pair = {band:.2f} N/m")
print(f"sxx at core from image = {D*core_image/h:.4f} GPa")
print(f"sxx at core from added field = {abs(D*core_added/h):.4f} GPa")
print(f"Climb force toward surface C/h = {C/h:.4f} N/m")
E_num = strain_energy(full, h, r0)
E_num_pair = strain_energy(pair, h, r0)
shift = abs(E_num - strain_energy(full, h, r0, 50))
print(f"Line energy, full, quadrature = {C*E_num*to_eV_per_nm:.3f} eV/nm")
print(f"Line energy, full, formula = "
      f"{C*(np.log(2*h/r0)+k_true)*to_eV_per_nm:.3f} eV/nm")
print(f"Line energy, image pair, quadrature = {C*E_num_pair*to_eV_per_nm:.3f} eV/nm")
print(f"Excess of image pair = {C*(E_num_pair-E_num)*to_eV_per_nm:.3f} eV/nm")
print(f"Quadrature shift, 50 to 80 nodes = {C*shift*to_eV_per_nm:.1e} eV/nm")
print(f"Energy of added field alone / C = {E_added:.4f}")
print(f"Constant 1/(4(1-nu)) = {k_true:.4f}")
print(f"Critical thickness, full solution = {hc_true:.2f} nm")
print(f"Critical thickness, image pair only = {hc_pair:.2f} nm")
print(f"Overestimate by image pair = {100*(hc_pair/hc_true-1):.1f} %")
print("Neglected effects:")
print(f"  critical thickness, r0 doubled = {hc_small:.2f} nm")
print(f"  critical thickness, r0 halved = {hc_large:.2f} nm")
print(f"  cubic constants c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"  edge factor: isotropic {G/(1-nu):.1f}, cubic {K_cubic:.1f} GPa")
print(f"  biaxial modulus, cubic (001) = {M_cubic:.1f} GPa")
print(f"  critical thickness, cubic estimate = {hc_cubic:.2f} nm")
print(f"  log term only, in-plane edge = {hc_log:.2f} nm")
print(f"  log term only, 60-degree dislocation = {hc_60:.2f} nm")
print(f"  expansion difference = {d_alpha:.0e} 1/K over {d_temp:.0f} K")
print(f"  critical thickness, hot misfit = {hc_hot:.2f} nm")
print(f"  reactor pressure 10 Torr = {pressure:.2e} GPa")
peak_strain = (1 - nu) * abs(total_s[0][2]) / (2 * G)
print(f"  largest surface strain from dislocation = {100*peak_strain:.2f} %")
print("verified")
```

Output:

```
Shear modulus G = 68 GPa; Poisson ratio = 0.22
Burgers vector b = 0.38 nm; core radius r0 = 0.095 nm
Film thickness h = 10 nm; tensile misfit = 1.0 %
D = 5.273 N/m
C = 6.253 eV/nm
Biaxial modulus M = 212.7 GPa; misfit stress = 2.127 GPa
Surface stresses in GPa at x/h = 0, 0.5, 1, sqrt(3):
  normal, dislocation             -0.527   -0.253    0.000    0.066
  normal, opposite image          -0.527   -0.253    0.000    0.066
  normal, image pair              -1.055   -0.506    0.000    0.132
  normal, added field              1.055    0.506    0.000   -0.132
  normal, full solution            0.000    0.000    0.000    0.000
  shear, dislocation               0.000   -0.127    0.000    0.114
  shear, opposite image            0.000    0.127    0.000   -0.114
  in-plane sxx, image pair        -1.055   -1.181   -1.055   -0.659
  in-plane sxx, full solution      0.000   -0.675   -1.055   -0.791
Residual normal force on |x|<h, image pair = -10.55 N/m
sxx at core from image = -0.2636 GPa
sxx at core from added field = 0.0000 GPa
Climb force toward surface C/h = 0.1002 N/m
Line energy, full, quadrature = 35.453 eV/nm
Line energy, full, formula = 35.453 eV/nm
Line energy, image pair, quadrature = 38.579 eV/nm
Excess of image pair = 3.126 eV/nm
Quadrature shift, 50 to 80 nodes = 2.2e-14 eV/nm
Energy of added field alone / C = 0.5000
Constant 1/(4(1-nu)) = 0.3205
Critical thickness, full solution = 6.49 nm
Critical thickness, image pair only = 7.25 nm
Overestimate by image pair = 11.6 %
Neglected effects:
  critical thickness, r0 doubled = 5.41 nm
  critical thickness, r0 halved = 7.54 nm
  cubic constants c11, c12, c44 = 166, 64, 80 GPa
  edge factor: isotropic 87.2, cubic 90.7 GPa
  biaxial modulus, cubic (001) = 180.7 GPa
  critical thickness, cubic estimate = 8.33 nm
  log term only, in-plane edge = 6.00 nm
  log term only, 60-degree dislocation = 13.18 nm
  expansion difference = 1e-06 1/K over 600 K
  critical thickness, hot misfit = 6.04 nm
  reactor pressure 10 Torr = 1.33e-06 GPa
  largest surface strain from dislocation = 0.60 %
verified
```
